# Nuclear-Charge Dependence of 1s Errors in Regular Relativistic Approximations

**Question.** One electron moves in the field of a point nucleus, \(V(r)=-Z/r\) with \(0<Z<c\). Hartree atomic units are used, the rest energy is removed, and \(V\to0\) at infinity. The upper and lower two-component functions \(\varphi,\chi\) obey the Dirac equations

\[
V\varphi+c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=E\varphi,\qquad
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi+(V-2c^2)\chi=E\chi .
\]

Here \(E\) is the Dirac 1s energy, and the error of a scheme is its 1s energy minus \(E\). The task is to find how the errors of ZORA, scaled ZORA, FORA and IORA (zeroth-, first- and infinite-order regular approximations) depend on \(Z\), and to measure this dependence in one even-tempered s basis for \(Z=20\) to \(100\). Finite nuclear size, electron interaction and radiative corrections are left out.

## (a) The four schemes

*Derive the equation or energy expression of each scheme from one approximation to \(\chi\). Does the choice of zero for \(V\) matter?*

**Answer.** The second Dirac equation gives

\[
\chi=\frac{c}{2c^2+E-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\varphi .
\]

The regular approximation drops \(E\) beside \(2c^2-V\). This is reasonable even near the nucleus, where \(-V\) is large and positive. Then

\[
\chi=X\varphi,\qquad X=\frac{c}{2c^2-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p .
\]

Inserting this in the first Dirac equation gives ZORA, \(H_Z\varphi_Z=E_Z\varphi_Z\), with

\[
H_Z=V+\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{2c^2-V}\,\boldsymbol\sigma\!\cdot\!\mathbf p .
\]

For the other schemes, insert \((\varphi,X\varphi)\) in the Dirac expectation value. Write \(T_Z\) for the second term of \(H_Z\). The two coupling terms give \(2\langle T_Z\rangle\), and the lower diagonal term gives

\[
\langle X\varphi|V-2c^2|X\varphi\rangle=-\langle T_Z\rangle .
\]

The numerator is therefore \(\langle V+T_Z\rangle=\langle H_Z\rangle\). The norm contains the small component too, so the energy is

\[
R[\varphi]=\frac{\langle\varphi|H_Z|\varphi\rangle}{\langle\varphi|1+W|\varphi\rangle},\qquad
W=X^\dagger X=\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac{c^2}{(2c^2-V)^2}\,\boldsymbol\sigma\!\cdot\!\mathbf p .
\]

- Scaled ZORA evaluates \(R\) at the normalized ZORA orbital: \(E_S=E_Z/(1+w)\), with \(w=\langle\varphi_Z|W|\varphi_Z\rangle\).
- IORA makes \(R\) stationary: \(H_Z\varphi=E_I(1+W)\varphi\).
- FORA follows on setting \(\varphi=(1+W)^{-1/2}\psi\) in the IORA equation. The operator becomes \((1+W)^{-1/2}H_Z(1+W)^{-1/2}\). Since \((1+W)^{-1/2}=1-W/2+\dots\), its expansion to first order in \(W\) is

\[
H_F=H_Z-\tfrac12(WH_Z+H_ZW).
\]

Its expectation value over \(\varphi_Z\) is \(E_F=E_Z(1-w)\), which is the FORA energy used here. Part (e) examines whether \(H_F\) could be diagonalized instead.

The zero of \(V\) matters for ZORA, FORA and IORA. Replacing \(V\) by \(V+\Delta\) changes the ZORA denominator to \(2c^2-\Delta-V\), so the energy does not merely shift by \(\Delta\). For \(\Delta=-E\) the denominator is that of the Dirac equation, and ZORA has no error for this state. With that shift the exact energy \(E+\Delta\) and \(E_Z\) are both zero, so \(E_F=E_Z(1-w)=0\), and \(\varphi_Z\) solves the IORA equation with \(E_I=0\): FORA and IORA are then exact as well. The nonzero ZORA, FORA and IORA errors found below therefore belong to the convention \(V\to0\) at infinity. Scaled ZORA is an exception for the Coulomb potential, as part (c) shows.

## (b) Dirac and ZORA 1s states

*Solve the Dirac equations for 1s. Obtain the ZORA solution by stretching the radial coordinate, and find its error.*

**Answer.** Let \(s\) be a constant spinor and write

\[
\varphi=g(r)s,\qquad \chi=-i\,\boldsymbol\sigma\!\cdot\!\hat{\mathbf r}\,f(r)s .
\]

Since \(\mathbf p=-i\nabla\), we have \(\boldsymbol\sigma\!\cdot\!\mathbf p\,gs=-i\boldsymbol\sigma\!\cdot\!\hat{\mathbf r}\,g's\). The field \(\hat{\mathbf r}f\) has no curl and has divergence \(f'+2f/r\), so \(\boldsymbol\sigma\!\cdot\!\mathbf p\,(\boldsymbol\sigma\!\cdot\!\hat{\mathbf r}f)s=-i(f'+2f/r)s\). The Dirac equations become

\[
cg'=(2c^2+E-V)f,\qquad -c\left(f'+\frac{2f}{r}\right)=(E-V)g .
\]

No spin-orbit term remains, so scalar and two-component schemes agree for s states.

Try \(g=r^{\gamma-1}e^{-Zr}\) and \(f=-kg\), for which \(g'=[(\gamma-1)/r-Z]g\). Matching the \(1/r\) terms and the constants gives

\[
c(1-\gamma)=kZ,\quad cZ=k(2c^2+E),\quad ck(1+\gamma)=Z,\quad E=-ckZ .
\]

The first and third relations give \(k=c(1-\gamma)/Z=Z/[c(1+\gamma)]\), hence

\[
\gamma=\sqrt{1-Z^2/c^2},\qquad E=-c^2(1-\gamma),\qquad k^2=\frac{1-\gamma}{1+\gamma}.
\]

The second relation then holds, because \(k(2c^2+E)=kc^2(1+\gamma)=cZ\).

In ZORA the first radial equation lacks \(E\), and the second contains \(E_Z\). Take \(g_Z(r)=g(\lambda r)\) and \(f_Z(r)=f(\lambda r)\). Each derivative brings a factor \(\lambda\), and \(2/r=\lambda\,[2/(\lambda r)]\), so the Dirac equations at \(\lambda r\) give

\[
cg_Z'=\left[\lambda(2c^2+E)+\frac Zr\right]f_Z,\qquad
-c\left(f_Z'+\frac{2f_Z}{r}\right)=\left[\lambda E+\frac Zr\right]g_Z .
\]

These are the ZORA equations if \(\lambda(2c^2+E)=2c^2\). Therefore

\[
\lambda=\frac{2c^2}{2c^2+E}=\frac{2}{1+\gamma},\qquad E_Z=\lambda E .
\]

The ZORA error is

\[
E_Z-E=(\lambda-1)E=-\frac{E^2}{2c^2+E}.
\]

For \(Z\ll c\), \(E\simeq-Z^2/2\) and the error tends to \(-Z^4/(8c^2)\). Its sign has a simple origin: dropping the negative \(E\) enlarges the denominator, which weakens the positive kinetic term and lowers the energy.

## (c) Scaled ZORA and FORA

*Find \(w\) and the errors of these two schemes.*

**Answer.** Stretching leaves \(f_Z=-kg_Z\) intact. Since \((\boldsymbol\sigma\!\cdot\!\hat{\mathbf r})^2=1\), the ratio of the component norms is \(k^2\), so

\[
w=k^2=\frac{1-\gamma}{1+\gamma},\qquad 1+w=\frac{2}{1+\gamma}=\lambda .
\]

Scaled ZORA therefore gives

\[
E_S=\frac{\lambda E}{\lambda}=E .
\]

Its error vanishes for every \(Z<c\) in this model, and it has no power of \(Z\). This does not depend on the zero of \(V\). With \(V+\Delta\) and \(\Delta<2c^2\), the stretching of part (b) gives \(\lambda(2c^2+E)=2c^2-\Delta\) and \(E_Z=\lambda E+\Delta\), while \(1+w=2c^2/(2c^2+E)\) is unchanged, so \(E_S=[(2c^2-\Delta)E+\Delta(2c^2+E)]/(2c^2)=E+\Delta\). The proof uses the stretching property of \(1/r\), so it does not carry over to a screened potential or a finite nucleus.

For FORA, \(E_F=(1+w)(1-w)E=(1-w^2)E\), and

\[
E_F-E=-w^2E=-\frac{E^3}{(2c^2+E)^2}>0 .
\]

For small \(Z/c\), \(1-\gamma\simeq Z^2/(2c^2)\) and \(w\simeq Z^2/(4c^2)\). The error tends to \(+Z^6/(32c^4)\).

## (d) IORA

*Determine the sign of the IORA error and its leading term for small \(Z/c\).*

**Answer.** First, \(R\) has a lower bound among s states. With \(K=c^2/(2c^2-V)\) and a trial function \(g=g_Zh\), the ZORA equation and one integration by parts give

\[
\langle H_Z-E_Z\rangle\propto\int_0^\infty r^2K g_Z^2(h')^2\,dr\ge0 .
\]

The boundary terms vanish as \(r^{2\gamma}\) at the nucleus and exponentially at infinity. Since \(1+W\ge1\) and \(E_Z<0\), it follows that \(R\ge E_Z\). The lowest IORA energy is the minimum of \(R\), whereas scaled ZORA is one value of \(R\). Hence \(E_I\le E_S=E\).

Equality would require \(\varphi_Z\) to satisfy the IORA equation, and so to be an eigenfunction of \(W\) with eigenvalue \(w>0\). At large \(r\), however,

\[
W\varphi_Z\to-\frac{1}{2c}f_Z's\to-\frac{k\lambda Z}{2c}\,\varphi_Z ,
\]

which has the opposite sign. Thus \(E_I<E\).

For the size of the error, set \(\varphi=\varphi_Z+\delta\) with \(\delta\) orthogonal to \(\varphi_Z\). Then

\[
R[\varphi]-E=\frac{\langle\varphi|H_Z-E(1+W)|\varphi\rangle}{\langle\varphi|1+W|\varphi\rangle}.
\]

The numerator at \(\delta=0\) is \(E_Z-E(1+w)=0\). For real functions the rest of it is

\[
-2E\langle\delta|W|\varphi_Z\rangle+\langle\delta|H_Z-E-EW|\delta\rangle .
\]

To leading order, with \(T=p^2/2\), replace \(H_Z\) by \(H_0=T-Z/r\), \(E\) by \(E_0=-Z^2/2\), \(W\) by \(p^2/(4c^2)=T/(2c^2)\), and the denominator by 1. Then \(-EW\simeq\varepsilon T\), with \(\varepsilon=Z^2/(4c^2)\), and

\[
E_I-E\simeq\min_\delta\left[2\varepsilon\langle\delta|T|\varphi_0\rangle+\langle\delta|H_0-E_0|\delta\rangle\right].
\]

This is the second-order energy of \(H_0+\varepsilon T\). Its ground-state energy is known in closed form, because \((1+\varepsilon)T-Z/r\) is a hydrogenic Hamiltonian with mass \(1/(1+\varepsilon)\):

\[
-\frac{Z^2}{2(1+\varepsilon)}=-\frac{Z^2}{2}\left(1-\varepsilon+\varepsilon^2-\dots\right).
\]

The second-order term gives

\[
E_I-E\simeq-\frac{Z^2\varepsilon^2}{2}=-\frac{Z^6}{32c^4}.
\]

To this order the FORA and IORA errors are equal in size and opposite in sign. Replacing \(W\) by \(p^2/(4c^2)\) is a formal step, since it fails within about \(Z/(2c^2)\) of the nucleus. Integrating the IORA radial equation without a basis tests the result. At \(Z=5\) and \(10\) the error divided by \(-Z^6/(32c^4)\) is 1.0000, and the power between these charges is 6.0000.

## (e) Can FORA be diagonalized?

*Use \(u=\zeta r\) and a normalized trial function proportional to \(e^{-\zeta r}\), with \(\zeta\gg2c^2/Z\), to examine \(\langle H_F\rangle\).*

**Answer.** The trial function \(F\) lives where \(2c^2\ll Z/r\). There \(c^2/(2c^2-V)\simeq c^2r/Z\) and \(c^2/(2c^2-V)^2\simeq c^2r^2/Z^2\). On s functions \(\boldsymbol\sigma\!\cdot\!\mathbf p\,K\,\boldsymbol\sigma\!\cdot\!\mathbf p\) acts as \(-r^{-2}(r^2KF')'\), and \(F'=-\zeta F\), so

\[
H_ZF\simeq\zeta\left[\frac{c^2}{Z}(3-u)-\frac Zu\right]F,\qquad
WF\simeq\frac{c^2}{Z^2}(4u-u^2)F .
\]

The radial weight is \(u^2e^{-2u}\), which gives \(\langle u^n\rangle=(n+2)!/2^{n+1}\). Thus \(\langle u^{-1}\rangle=1\), \(\langle u\rangle=3/2\), \(\langle u^2\rangle=3\) and \(\langle u^3\rangle=15/2\). The two averages needed are

\[
\langle H_Z\rangle\simeq\zeta\left(\frac{3c^2}{2Z}-Z\right),
\]

\[
\langle WF|H_ZF\rangle\simeq\frac{\zeta c^2}{Z^2}\left[\frac{c^2}{Z}\langle12u-7u^2+u^3\rangle-Z\langle4-u\rangle\right]
=\frac{\zeta c^2}{Z^2}\left[\frac{9c^2}{2Z}-\frac{5Z}{2}\right].
\]

Subtracting the second from the first, with \(q=c^2/Z^2\), gives

\[
\langle H_F\rangle\simeq-\zeta Z\left(1-4q+\tfrac92q^2\right).
\]

The quadratic has discriminant \(16-18<0\), so the bracket is positive for every \(Z\). The energy falls without limit as \(\zeta\) grows. By the variational principle, once a basis contains exponents this steep, the lowest eigenvalue of \(H_F\) follows the steepest of them and does not describe the 1s state. At \(Z=100\) direct quadrature gives \(-9.33\times10^8\) hartree for \(\zeta=10^6\) bohr\(^{-1}\) and \(-9.36\times10^9\) hartree for \(10^7\) bohr\(^{-1}\), a tenfold fall as predicted. The lowest root of \(H_F\) therefore cannot define the FORA energy. The argument does not exclude a higher root that resembles 1s, but it gives no bound for such a root, so FORA is used here as the expectation value of part (a).

## (f) Local powers

*Define the local power as \(p=d\ln|\text{error}|/d\ln Z\). Find it for ZORA and FORA.*

**Answer.** From \(\gamma^2=1-Z^2/c^2\),

\[
\frac{d\gamma}{d\ln Z}=-\frac{Z^2}{c^2\gamma}=-\frac{1-\gamma^2}{\gamma}.
\]

Since \(|E|=c^2(1-\gamma)\) and \(w=(1-\gamma)/(1+\gamma)\),

\[
\frac{d\ln|E|}{d\ln Z}=\frac{1+\gamma}{\gamma},\qquad
\frac{d\ln w}{d\ln Z}=\frac{1-\gamma^2}{\gamma}\left(\frac1{1-\gamma}+\frac1{1+\gamma}\right)=\frac2\gamma .
\]

The error sizes are \(w|E|\) for ZORA and \(w^2|E|\) for FORA, so

\[
p_Z=1+\frac3\gamma,\qquad p_F=1+\frac5\gamma .
\]

They tend to 4 and 6 as \(Z/c\to0\), and grow with \(Z\) because \(\gamma\) falls. Neither error is a single power over a finite range. At \(Z=20\) the formulas give 4.032 and 6.054; at \(Z=100\) they give 5.388 and 8.313.

## (g) One basis for all charges

*Set up the matrix problem, solve it for \(Z=20,30,\dots,100\), and extract the powers.*

**Answer.** Use \(b_i=2\zeta_i^{3/2}e^{-\zeta_ir}\) with \(\zeta_i=5\times1.4^{\,i}\) bohr\(^{-1}\), \(i=0,\dots,55\). The exponents reach \(5.4\times10^8\) bohr\(^{-1}\), because steep functions are needed to represent \(r^{\gamma-1}\) near the nucleus. Moving one \(\boldsymbol\sigma\!\cdot\!\mathbf p\) onto the left function gives

\[
S_{ij}=\int_0^\infty b_ib_j\,r^2dr,\qquad
W_{ij}=\int_0^\infty\frac{c^2r^2}{(2c^2r+Z)^2}\,b_i'b_j'\,r^2dr,
\]

\[
H_{ij}=\int_0^\infty\left[-\frac Zr\,b_ib_j+\frac{c^2r}{2c^2r+Z}\,b_i'b_j'\right]r^2dr .
\]

ZORA solves \(\mathbf H\mathbf a=E_Z\mathbf S\mathbf a\) with \(\mathbf a^{T}\mathbf S\mathbf a=1\). Then \(w=\mathbf a^{T}\mathbf W\mathbf a\) supplies scaled ZORA and FORA. IORA solves \(\mathbf H\mathbf a=E_I(\mathbf S+\mathbf W)\mathbf a\).

At \(Z=80\), \(\gamma=0.811906\) and \(E=-3532.1921\) hartree. The formulas give

\[
\lambda=\frac{2}{1.811906}=1.103810,\qquad w=0.103810,
\]

\[
E_Z=1.103810\times(-3532.1921)=-3898.869\ \text{hartree},
\]

\[
E_F=-3898.869\times(1-0.103810)=-3494.127\ \text{hartree}.
\]

The matrices reproduce these values. They also give \(E_S=-3532.1921\) and \(E_I=-3556.9010\) hartree. Relative to \(|E|\), the errors are \(-10.38\%\) for ZORA, \(+1.08\%\) for FORA and \(-0.70\%\) for IORA.

Errors in hartree at selected charges are:

| \(Z\) | ZORA | FORA | IORA |
|---:|---:|---:|---:|
| 20 | −1.0823 | 0.0058 | −0.0057 |
| 40 | −18.204 | 0.405 | −0.364 |
| 60 | −100.77 | 5.36 | −4.22 |
| 80 | −366.68 | 38.06 | −24.71 |
| 100 | −1115.61 | 209.56 | −103.39 |

The scaled ZORA residue is at most \(1.6\times10^{-6}\) hartree in size and changes sign irregularly with \(Z\). Since the true error is zero, this is numerical residue, and fitting a power to it would have no physical meaning.

For the other schemes, a straight line through \(\ln|\text{error}|\) against \(\ln Z\) at all nine charges gives one effective power. Neighbouring charges give local ones. For ZORA at the upper end,

\[
p=\frac{\ln(1115.61/647.35)}{\ln(100/90)}=5.17 .
\]

| Scheme | Fit, 20–100 | 20–30 | 90–100 |
|---|---:|---:|---:|
| ZORA | 4.29 | 4.05 | 5.17 |
| FORA | 6.48 | 6.08 | 7.94 |
| IORA | 6.08 | 6.00 | 6.52 |

The fitted powers depend on the chosen charges and are not constants of the schemes. The limiting powers are 4, 6 and 6. IORA stays closest to its limiting law: at \(Z=100\) its error is 1.17 times the leading term, against 1.68 for ZORA and 2.36 for FORA. This slower drift is a numerical finding, for which no closed formula was derived here.

The numerical check tests the ZORA, scaled ZORA and FORA results at all nine charges. It also compares the IORA basis energies at \(Z=20\) and \(100\) with direct radial integration; at \(Z=100\) the latter gives \(-6042.585\) hartree, in agreement with the basis.

## Computed values

```
speed of light c = 137.035999 a.u.
basis: 56 Slater 1s, ratio 1.4
exponents 5.0 to 5.445e+08 bohr^-1
1s energy and errors (scheme - Dirac), all in hartree
  Z    E_Dirac       ZORA        scaled     FORA        IORA
  20   -201.07652     -1.08232    8.5e-08     0.00583    -0.00567
  30   -455.52491     -5.59274    4.9e-07     0.06867    -0.06469
  40   -817.80750    -18.20388    2.6e-07     0.40521    -0.36447
  50  -1294.62615    -46.21934    3.9e-08     1.65007    -1.39826
  60  -1895.68234   -100.76851    1.1e-06     5.35654    -4.21766
  70  -2634.84653   -198.79276   -3.4e-07    14.99843   -10.81201
  80  -3532.19209   -366.67696    1.5e-06    38.06475   -24.70889
  90  -4617.75755   -647.34980   -5.7e-07    90.75006   -52.00997
 100  -5939.19519  -1115.61271    1.6e-06   209.55562  -103.38986
power of Z: fit 20-100, local 20-30, local 90-100
  ZORA: 4.286, 4.051, 5.166
  FORA: 6.477, 6.084, 7.943
  IORA: 6.079, 6.003, 6.521
formula power at Z=20: ZORA 4.032, FORA 6.054
formula power at Z=100: ZORA 5.388, FORA 8.313
error / leading term: ZORA, FORA, IORA
  Z=20: 1.0162, 1.0272, 1.0003
  Z=100: 1.6760, 2.3648, 1.1667
IORA radial Z=5: error -1.3846e-06 hartree, ratio 1.0000
IORA radial Z=10: error -8.8617e-05 hartree, ratio 1.0000
IORA power between Z=5 and 10: 6.0000
Z=20 IORA without basis: -201.08220 hartree
Z=20 Dirac in basis: -201.07652 hartree
Z=100 IORA without basis: -6042.58505 hartree
Z=100 Dirac in basis: -5939.19519 hartree
Z=20 FORA trial energy, zeta=1e6, 1e7 bohr^-1: -1.926e+11, -1.944e+12 hartree
Z=100 FORA trial energy, zeta=1e6, 1e7 bohr^-1: -9.332e+08, -9.355e+09 hartree
Z=80: gamma = 0.811906
Z=80: lambda = 1.103810, <W> = 0.103810
Z=80: ZORA -3898.8691, scaled -3532.1921 hartree
Z=80: FORA -3494.1273, IORA -3556.9010 hartree
Z=80 errors in percent of |E|: ZORA, FORA, IORA
  -10.381, 1.078, -0.700
```
